# Absorbed laser fluence for thermally switching a thin VO2 film

**Question.** Vanadium dioxide, VO2, changes from an insulator to a metal when it is warmed a few tens of kelvin above room temperature. A laser pulse strikes a film 100 nm thick. How much energy per unit area must the film absorb to become wholly metallic by heating, and how does that amount change with thickness, starting temperature and pulse length?

**Answer.** The least amount follows from an energy balance. Whether a given pulse can work with that least amount depends on how evenly the light is absorbed and on how much heat escapes into the substrate.

## The energy balance

Let the film have thickness \(d\), density \(\rho\) and starting temperature \(T_0\). Let \(c\) be the specific heat of the insulating phase, taken as constant, and \(L\) the latent heat per gram, absorbed at the transition temperature \(T_c\). Fluence means energy per area. Here \(F\) is the absorbed fluence, which is smaller than the incident fluence because some light is reflected and some passes through.

At constant pressure the heat taken in by a piece of material equals its rise in enthalpy. Enthalpy depends on the state and not on the path, so the heat may be counted along the simplest path: warm the insulator to \(T_c\), then transform it there. Per unit volume these two stages need

\[
s=\rho c\,(T_c-T_0),\qquad l=\rho L,\qquad h=s+l .
\]

A layer that is fully metallic in equilibrium is at \(T_c\) or hotter, so it has received at least \(h\) per unit volume. If the whole film is metallic at one moment, adding up the layers gives an absorbed energy per area of at least \(hd\). Equality holds when every layer is metal at \(T_c\) and no heat has been lost:

\[
F_{\min}=hd=\rho d\,\big[c\,(T_c-T_0)+L\big].
\]

The specific heat of the metal does not appear, because in the cheapest final state the metal has not been warmed beyond \(T_c\).

Rough typical values for VO2 are \(\rho=4.6\) g/cm³, \(c=0.70\) J/(g K), \(L=51\) J/g and \(T_c=340\) K. With \(T_0=295\) K the rise is 45 K, and

\[
s=4.6\times0.70\times45=145\ \text{J/cm}^3,\qquad
l=4.6\times51=235\ \text{J/cm}^3 .
\]

The total is \(h=380\) J/cm³. Since 1 nm is \(10^{-7}\) cm, an energy density of 1 J/cm³ in a layer 1 nm thick amounts to \(10^{-7}\) J/cm², or \(10^{-4}\) mJ/cm². Therefore

\[
F_{\min}=10^{-4}\times380\times100=3.8\ \text{mJ/cm}^2 ,
\]

which is 38 J/m². Heating accounts for 1.45 mJ/cm² and the latent heat for 2.35 mJ/cm², or 62 % of the total. A calculation that merely brought the film to 340 K would miss the larger part.

## How the minimum scales

At fixed temperatures and material values, \(F_{\min}\) is proportional to thickness. Each nanometre costs 0.038 mJ/cm², so a 200 nm film needs 7.6 mJ/cm².

The dependence on starting temperature is linear but not proportional. Warming the film beforehand by 1 K saves \(\rho c d\), about 0.03 mJ/cm² at 100 nm. As \(T_0\) approaches \(T_c\) from below, the minimum falls to the latent part, 2.35 mJ/cm², and not to zero.

The material values are uncertain. If the true \(\rho\), \(c\) and \(L\) are all 10 % higher or all 10 % lower than the values used, the product of \(\rho\) with the bracket changes by a factor of \(1.1^2=1.21\) or \(0.9^2=0.81\). The result then lies between 3.1 and 4.6 mJ/cm². "A few millijoules per square centimetre" survives this; the second digit of 3.8 does not.

The energy can also be counted per vanadium atom. With a molar mass of 82.94 g/mol there are \(3.34\times10^{22}\) vanadium atoms per cm³, so \(h\) corresponds to 0.071 eV each. A photon of wavelength 800 nm carries 1.55 eV. One absorbed photon therefore supplies the heat for \(1.55/0.071\approx22\) vanadium atoms. Thermal switching does not require a photon for every atom, because the energy is shared through the lattice.

## Is the specific heat reasonable?

The value of \(c\) can be compared with a Debye solid, in which the vibrations are sound-like waves up to a cutoff frequency \(\omega_D\). For \(N\) atoms there are \(3N\) modes, with density \(9N\omega^2/\omega_D^3\), since this integrates to \(3N\) between 0 and \(\omega_D\). A mode has mean thermal energy \(\hbar\omega/(e^{\hbar\omega/k_BT}-1)\). Put \(x=\hbar\omega/k_BT\) and \(\theta=\hbar\omega_D/k_B\). One mole of VO2 has \(N=3N_A\) atoms, and \(N_Ak_B=R\), so

\[
U(T)=27RT\left(\frac{T}{\theta}\right)^3\int_0^{\theta/T}\frac{x^3\,dx}{e^x-1}.
\]

With the rough value \(\theta=750\) K, the energy difference between 295 and 340 K gives a mean specific heat of 0.693 J/(g K), 1 % below the value used. Over the interval it rises from 0.667 to 0.716 J/(g K), so a constant mean value is adequate here. The model gives the specific heat at constant volume and ignores anharmonic and electronic parts. It supports the size of \(c\), not its second digit.

## Light is absorbed unevenly

The minimum assumes that each layer ends with the same energy. Light entering from one side heats the front more than the back. Suppose that it makes one pass and that its intensity falls as \(e^{-z/\delta}\), where \(z\) is the depth and \(\delta\) the absorption length. The deposited energy density is then \(u(z)=Be^{-z/\delta}\), and the total fixes \(B\):

\[
F=\int_0^d Be^{-z/\delta}\,dz=B\delta\,(1-e^{-d/\delta}),
\qquad
u(z)=\frac{F\,e^{-z/\delta}}{\delta\,(1-e^{-d/\delta})}.
\]

If heat has no time to move, the back layer is the last to be satisfied. Setting \(u(d)=h\) and multiplying out gives

\[
F_{\text{short}}=h\delta\,(1-e^{-d/\delta})\,e^{d/\delta}
=h\delta\,(e^{d/\delta}-1).
\]

For a film much thinner than \(\delta\), expanding the exponential gives \(F_{\text{short}}\approx hd\,[1+d/(2\delta)]\), so the minimum is recovered. For a film much thicker than \(\delta\), the requirement grows exponentially with thickness, because little light reaches the back.

For \(\delta=130\) nm, a rough value for VO2 at 800 nm, the result is 5.7 mJ/cm², which is 1.51 times the minimum. The extra energy sits in overheated metal near the front. There \(u(0)=he^{d/\delta}\), which exceeds \(h\) by \(h(e^{d/\delta}-1)\). If the metal has the same heat capacity per volume as the insulator, \(C=\rho c=3.22\) J/(cm³ K), the front temperature is

\[
T_{\text{front}}=T_c+\frac{h\,(e^{d/\delta}-1)}{C}=476\ \text{K}.
\]

The same profile shows what happens if the film receives only \(F_{\min}\). The back layer then gets \(h/1.51\approx250\) J/cm³. This exceeds the 145 J/cm³ needed to reach \(T_c\) but falls short of the 380 J/cm³ needed to finish. The whole film is at \(T_c\) or above, yet the back is a little under half transformed.

## Can heat flow repair the unevenness?

In a perfectly insulated film it can. Conduction conserves the total energy and evens out the temperature. If the mean energy density lies between \(s\) and \(h\), the film settles at \(T_c\) as a mixture of phases. If the mean exceeds \(h\), the film settles as metal above \(T_c\). The threshold is again \(hd\), however the energy was first distributed.

A numerical heat-flow calculation with latent heat tests this. It starts from the graded deposit and uses a conductivity of 5 W/(m K) in both phases. With 0.95 of \(F_{\min}\) the film remains incomplete and settles at 91.9 % metal. The energy balance predicts

\[
\frac{0.95\,h-s}{l}=\frac{0.95\times380-145}{235}\approx0.92 ,
\]

in agreement. With 1.05 of \(F_{\min}\) the film switches completely, after 2.3 ns. That time belongs to this excess, this conductivity and this absorption length. A real film rests on a substrate, and the question is how much heat escapes meanwhile.

## An upper bound on the substrate loss

Let the substrate be a deep, uniform solid with conductivity \(\kappa_s\), heat capacity per volume \(C_s\) and diffusivity \(D_s=\kappa_s/C_s\). First suppose that its face is raised suddenly by \(\Delta T=T_c-T_0\) and held there. Let \(y\) be the depth in the substrate. The temperature rise \(\vartheta\) obeys \(\partial\vartheta/\partial t=D_s\,\partial^2\vartheta/\partial y^2\).

The problem contains no fixed length, so try \(\vartheta=\Delta T\,f(\eta)\) with \(\eta=y/(2\sqrt{D_st})\). The two sides of the heat equation become

\[
-\frac{\eta}{2t}\,f'=D_s\,\frac{f''}{4D_st}
\quad\Longrightarrow\quad f''=-2\eta f' .
\]

Hence \(f'=-a\,e^{-\eta^2}\). The rise must fall from \(f=1\) at the face to \(f=0\) far away, so \(a\int_0^\infty e^{-\eta^2}d\eta=1\), which gives \(a=2/\sqrt{\pi}\). The heat flux into the substrate is

\[
-\kappa_s\frac{\partial\vartheta}{\partial y}\bigg|_{0}
=\frac{\kappa_s\,\Delta T}{2\sqrt{D_st}}\,\frac{2}{\sqrt{\pi}}
=\frac{e_s\,\Delta T}{\sqrt{\pi t}},
\qquad e_s=\sqrt{\kappa_sC_s}.
\]

Integrating from 0 to \(t\) gives the heat lost per area,

\[
q_{\max}(t)=2e_s\,\Delta T\sqrt{\frac{t}{\pi}} .
\]

To see why this is a bound, let the face have any temperature rise \(\theta(t')\), starting from zero. Each small step \(d\theta\) at time \(t'\) adds a heat \(2e_s\,d\theta\sqrt{(t-t')/\pi}\), because the heat equation is linear. Adding the steps and integrating by parts, with both boundary terms zero, gives

\[
q(t)=\frac{e_s}{\sqrt{\pi}}\int_0^t\frac{\theta(t')}{\sqrt{t-t'}}\,dt' .
\]

The weight is positive, so replacing \(\theta\) by its largest allowed value can only raise \(q\). A back layer that has not finished transforming is no hotter than \(T_c\). Until it finishes, \(\theta\le\Delta T\) and therefore \(q\le q_{\max}\). Any thermal resistance at the interface lowers the loss further.

Take sapphire with the rough values \(\kappa_s=35\) W/(m K) and \(C_s=3.06\) J/(cm³ K). At 10 ps,

\[
q_{\max}=2\sqrt{35\times3.06\times10^{6}}\times45\times\sqrt{\frac{10^{-11}}{\pi}}
\approx1.7\ \text{J/m}^2=0.17\ \text{mJ/cm}^2 .
\]

As a test of the formula, a finite-difference solution for the suddenly heated face gives 1.66 mJ/cm² at 1 ns, as the formula does.

## What pulse length does to the answer

The ratio of the loss bound to the minimum is

\[
\frac{q_{\max}}{F_{\min}}=\frac{2e_s\,\Delta T}{hd}\sqrt{\frac{t}{\pi}} .
\]

It grows as \(\sqrt t\) and falls as \(1/d\). Setting it to one tenth and solving for time gives

\[
t_{10\%}=\pi\left(\frac{0.1\,hd}{2e_s\,\Delta T}\right)^2 ,
\]

which is 52 ps here. This time grows as \(d^2\) at fixed temperatures and materials, so doubling the thickness makes it four times as long.

For a pulse of 10 ps, the loss during the pulse is at most about 4 % of the minimum. Heat spreads within the film over a distance of order \(\sqrt{\kappa t/C}\), where \(\kappa=5\) W/(m K) is the film's conductivity. This is about 4 nm, far less than the thickness. The energy deposit is then nearly frozen in place during the pulse, so switching the whole film by the end of the pulse needs more than \(F_{\min}\): 5.7 mJ/cm² for the single-pass depth profile, before any loss to the substrate. The small loss is nevertheless taken from the back of the film. An amount of 0.17 mJ/cm² is the full switching heat of 4 to 5 nm of VO2, so completing the last few nanometres may require a shorter pulse or excess energy. How much excess depends strongly on the thermal contact. Heat-flow calculations for the film and substrate together, with a 10 ps pulse of constant power and the single-pass profile, show the range. With an interface conductance of 100 MW/(m² K), completion by the end of the pulse takes about 6 mJ/cm². With ideal contact, completing the film by then to within 2 nm of the sapphire takes about 7 mJ/cm², and to within 1 nm between 8.5 and 9 mJ/cm². The layer touching the sapphire needs still more. These figures assume that each layer transforms as soon as it holds the latent heat. In a real film the metal must nucleate and grow, which near threshold can take longer than 10 ps, so they are energy requirements and not switching times.

After the pulse, conduction can still complete the film with a smaller deposit, but how much this saves depends on the interface. With 100 MW/(m² K) and the single-pass profile, about 5.2 mJ/cm² is enough if one waits about a nanosecond, while 5.1 mJ/cm² still leaves the film unfinished after 2.7 ns. The threshold of the insulated film is not a dependable guide on sapphire. At 2.3 ns, when the insulated film with 5 % excess finishes, the loss bound is 2.5 mJ/cm², about two thirds of \(F_{\min}\). The actual loss may be smaller, but the assumption of an insulated film is no longer justified.

For a pulse of 10 ns the bound is 5.3 mJ/cm², more than the film's own requirement. The absorbed fluence then depends on the substrate, the interface and the pulse shape, and \(F_{\min}\) remains a lower limit and not an estimate of the threshold.

## From absorbed to incident fluence

A laser experiment sets the incident fluence, which is \(F/A\) if a fraction \(A\) is absorbed. This fraction follows from the reflections at the two film surfaces. Let the film have complex index \(N=n+ik\). The intensity of a wave in it falls as \(e^{-4\pi kz/\lambda}\), so \(k=\lambda/(4\pi\delta)=0.49\) at \(\lambda=800\) nm. Take \(n=2.9\) for insulating VO2 and \(n_s=1.76\) for sapphire.

At normal incidence the electric field and its slope are continuous at a surface. For a wave going from index \(N_1\) to \(N_2\), this means \(1+r=t\) and \(N_1(1-r)=N_2t\), hence

\[
r=\frac{N_1-N_2}{N_1+N_2},\qquad t=\frac{2N_1}{N_1+N_2}.
\]

Label air, film and substrate 1, 2 and 3, and let \(p=e^{2\pi iNd/\lambda}\) be the amplitude factor for one crossing. Summing the repeated reflections as a geometric series, with \(r_{21}=-r_{12}\) and \(t_{12}t_{21}=1-r_{12}^2\), gives

\[
r_{\text{film}}=r_{12}+\frac{(1-r_{12}^2)\,r_{23}p^2}{1+r_{12}r_{23}p^2}
=\frac{r_{12}+r_{23}p^2}{1+r_{12}r_{23}p^2},
\qquad
t_{\text{film}}=\frac{t_{12}t_{23}\,p}{1+r_{12}r_{23}p^2}.
\]

The reflected fraction is \(|r_{\text{film}}|^2=0.27\). The fraction passing into the substrate is \(n_s|t_{\text{film}}|^2=0.34\), where \(n_s\) accounts for the power carried by a wave in sapphire. What remains is \(A=0.39\). Ignoring the reflection at the back surface gives \((1-|r_{12}|^2)(1-e^{-d/\delta})=0.40\), so the back reflection, with its interference included, changes the total only a little at this thickness.

With the unrounded \(A\), the minimum of 3.8 mJ/cm² corresponds to about 10 mJ/cm² incident, and the short-pulse value of 5.7 mJ/cm² to about 15 mJ/cm². These figures keep the optical constants of the insulator throughout the pulse, although the film's index changes as it becomes metallic. They also omit light returned from the rear of the sapphire. The short-pulse figure has a further limit: it keeps the single-pass depth profile. Light reflected where the film meets the sapphire interferes with the incoming light and redistributes the deposit within the film, so the layer that receives least need not be the back one. With the indices used here it lies near the middle of the film, and the short-pulse requirement without heat flow falls to about 5.0 mJ/cm² absorbed, or 13 mJ/cm² incident. In this profile the back layer receives about 1.5 times the smallest deposit and finishes before the middle. The loss bound, derived only up to the moment the back layer finishes, then does not cover the whole time to completion, and the excess found above for the layers next to the sapphire is smaller: with 100 MW/(m² K), about 5.0 mJ/cm² completes the film by the end of a 10 ps pulse. The single-pass figure is therefore a rougher estimate than the one for the minimum.

## How this compares with a real film

The example is in the regime of a VO2 film on sapphire lit by a near-infrared laser, with rough typical material values. Two smaller effects can be sized. If hysteresis requires 5 K of overheating, the added heat is \(3.22\times5\approx16\) J/cm³, or 4 % of \(h\). If the substrate prevents the film from changing its in-plane size, elastic energy is stored. For equal strain \(\varepsilon\) in two directions and biaxial modulus \(M\), each direction contributes \(\tfrac12M\varepsilon^2\), making \(M\varepsilon^2\) in all. With \(M=200\) GPa and a strain of 1 %, this is 20 J/cm³, or 5 % of \(h\), for a film that starts unstressed. For nanosecond pulses the neglect of heat loss matters more than either of these: the bound found above allows a loss comparable with the whole result.

For femtosecond pulses a different assumption fails. The light first excites electrons, and the film is not in equilibrium while they pass energy to the lattice. The energy balance says what a fully transformed film in thermal equilibrium must contain. It does not predict how fast the change occurs, or the fluence at which an optical signal first appears. Even in the thermal picture, partial switching starts earlier: with the graded deposit and no heat flow, the front layer reaches \(T_c\) when \(u(0)=s\), that is at

\[
F=s\delta\,(1-e^{-d/\delta})\approx1.0\ \text{mJ/cm}^2 .
\]

A measured threshold must therefore be read together with what it marks, the first sign of metal or the completion of the change. In this model the two are separated by a factor of more than five.

## Computed results

```
film thickness: 100 nm
start and transition temperature: 295 K, 340 K
temperature rise: 45 K
density: 4.6 g/cm3; molar mass: 82.94 g/mol
specific heat: 0.70 J/(g K); latent heat: 51 J/g
heat capacity per volume: 3.22 J/(cm3 K)
sensible heat: 145 J/cm3
latent heat per volume: 235 J/cm3
total heat: 380 J/cm3
latent share of total: 62 %
fluence for heating alone: 1.45 mJ/cm2
fluence for latent heat: 2.35 mJ/cm2
MINIMUM ABSORBED FLUENCE: 3.80 mJ/cm2
same in SI: 38.0 J/m2
range, rho c L all 10 % off: 3.1 to 4.6 mJ/cm2
Debye temperature used: 750 K
Debye mean specific heat: 0.693 J/(g K)
Debye value at T0, Tc: 0.667, 0.716 J/(g K)
vanadium density: 3.34e+22 per cm3
energy per vanadium atom: 0.071 eV
wavelength: 800 nm; photon energy: 1.55 eV
vanadium atoms per absorbed photon: 22
absorption length: 130 nm
short-pulse fluence, graded: 5.71 mJ/cm2
ratio to minimum: 1.51
front-face temperature then: 476 K
film conductivity: 5 W/(m K)
heat-flow test, metal at 0.95 F: 91.9 %
energy-balance metal at 0.95 F: 91.9 %
time to switch fully at 1.05 F: 2.3 ns
substrate: 35 W/(m K), 3.06 J/(cm3 K)
loss bound at 10 ps: 0.17 mJ/cm2
loss bound at 10 ns: 5.3 mJ/cm2
loss bound at full-switch time: 2.5 mJ/cm2
time for loss bound of 10 %: 52 ps
loss at 1 ns, numeric: 1.662 mJ/cm2
loss at 1 ns, formula: 1.662 mJ/cm2
film index: 2.9 + 0.49i; substrate: 1.76
reflected, transmitted fraction: 0.27, 0.34
absorbed fraction: 0.39; single-pass value: 0.40
incident fluence for minimum: 9.8 mJ/cm2
incident fluence, short pulse: 14.8 mJ/cm2
hysteresis overheating: 5 K
its added heat: 16 J/cm3, 4.2 %
clamped strain: 1 %; modulus: 200 GPa
elastic energy: 20 J/cm3, 5.3 %
```
